# Counting the independent capacitance coefficients of a four-terminal transistor: a numerical check

```python
"""
Result under test: the 16 quasi-static coefficients of a four-terminal
transistor are fixed by 9 suitable ones, because
  sum_i dQ_i/dV_j = 0  (charge conservation) and
  sum_j dQ_i/dV_j = 0  (a common voltage shift changes no charge).
Q_i: charge of terminal i; V_j: voltage of terminal j; order G, D, S, B.
C_ii = dQ_i/dV_i and C_ij = -dQ_i/dV_j for different terminals.
The test device is a long silicon n-channel MOSFET: gradual channel,
Boltzmann carriers, constant mobility. SI units inside, volts for energies/q.
"""
from itertools import combinations
import numpy as np
from numpy.polynomial.legendre import leggauss, legvander
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import ai_zeros, expit, gamma

q, kB, eps0 = const.e, const.k, const.epsilon_0
hbar, m0 = const.hbar, const.m_e
eps_si, eps_ox = 11.7 * eps0, 3.9 * eps0

# Rough typical inputs of a long 3.3 V input/output transistor
t_ox, N_A = 7e-9, 3e23
width, length = 10e-6, 10e-6
gap = 1.12
T_room, T_hot = 300.0, 358.15
bias = np.array([2.0, 1.0, 0.0, 0.0])
C_area = eps_ox / t_ox
C_total = C_area * width * length


def silicon(T):
    """Thermal voltage, Fermi potential, flat-band voltage (n+ gate)."""
    phi_t = kB * T / q
    n_i = 1e16 * (T / 300) ** 1.5 * np.exp(
        -gap * q / (2 * kB) * (1 / T - 1 / 300))
    phi_F = phi_t * np.log(N_A / n_i)
    return phi_t, phi_F, -(gap / 2 + phi_F)


def make_rule(n):
    """Gauss nodes, weights and running-integral matrix on [-1, 1]."""
    x, w = leggauss(n)
    P = legvander(x, n)
    k = np.arange(n)
    running = np.empty((n, n))
    running[:, 0] = x + 1
    running[:, 1:] = (P[:, 2:] - P[:, :-2]) / (2 * k[1:] + 1)
    cumulative = running @ (((2 * k + 1) / 2)[:, None] * P[:, :n].T * w)
    return x, w, cumulative


channel_rule, depth_rule = make_rule(160), make_rule(120)


def field(psi, v_channel, T):
    """Silicon field at potential psi above the neutral body."""
    phi_t, phi_F, _ = silicon(T)
    u = psi / phi_t
    a = np.exp(-(2 * phi_F + v_channel) / phi_t)
    energy = phi_t * (np.expm1(-u) + u + a * (np.expm1(u) - u))
    return np.sqrt(2 * q * N_A / eps_si * np.maximum(energy, 0))


def local_charges(v_gb, v_channel, T, rule=depth_rule):
    """Gate, body, electron charge magnitudes per area, surface potential."""
    phi_t, phi_F, v_fb = silicon(T)
    drive = v_gb - v_fb
    low = np.zeros_like(v_channel)
    high = np.full_like(v_channel, drive)
    for _ in range(58):
        mid = (low + high) / 2
        below = C_area * (drive - mid) > eps_si * field(mid, v_channel, T)
        low, high = np.where(below, mid, low), np.where(below, high, mid)
    psi_s = (low + high) / 2
    x, w, _ = rule
    psi = psi_s[:, None] * (x + 1) / 2
    v = v_channel[:, None]
    u = psi / phi_t
    F = field(psi, v, T)
    a = np.exp(-(2 * phi_F + v) / phi_t)
    body = q * N_A * ((-np.expm1(-u) / F) @ w) * psi_s / 2
    electrons = q * N_A * ((a * np.expm1(u) / F) @ w) * psi_s / 2
    return C_area * (drive - psi_s), body, electrons, psi_s


def terminal_charges(V, T=T_room, rule=channel_rule, inner=depth_rule):
    """Charges of G, D, S, B; position follows from constant current."""
    v_g, v_d, v_s, v_b = V
    x, w, cumulative = rule
    v_channel = (v_s + v_d) / 2 - v_b + (v_d - v_s) / 2 * x
    gate, body, electrons, _ = local_charges(v_g - v_b, v_channel, T, inner)
    norm = w @ electrons
    weight = w * electrons / norm
    position = cumulative @ electrons / norm
    return width * length * np.array([
        weight @ gate,
        -weight @ (position * electrons),
        -weight @ ((1 - position) * electrons),
        -weight @ body])


def derivative_matrix(V, T=T_room, h=5e-4):
    """All sixteen dQ_i/dV_j, moving one terminal at a time."""
    D = np.empty((4, 4))
    for j in range(4):
        e = np.zeros(4)
        e[j] = h
        near = terminal_charges(V + e, T) - terminal_charges(V - e, T)
        far = terminal_charges(V + 2*e, T) - terminal_charges(V - 2*e, T)
        D[:, j] = (8 * near - far) / (12 * h)
    return D


def sum_rules(n):
    """Linear equations: n row sums, then n column sums."""
    rows = np.kron(np.eye(n), np.ones(n))
    columns = np.kron(np.ones(n), np.eye(n))
    return rows, columns, np.vstack([rows, columns])


# Number of free coefficients, by numerical rank
rank = np.linalg.matrix_rank
for n in range(2, 7):
    assert n * n - rank(sum_rules(n)[2]) == (n - 1) ** 2
rows4, columns4, all4 = sum_rules(4)
free_count = 16 - rank(all4)
assert free_count == 9


def is_tree(entries):
    """Do the missing entries join rows and columns without a loop?"""
    group = list(range(8))
    for entry in entries:
        a, b = group[entry // 4], group[4 + entry % 4]
        if a == b:
            return False
        group = [a if g == b else g for g in group]
    return True


# Every choice of seven missing entries: solvability against the tree rule
missing = np.array(list(combinations(range(16), 7)))
blocks = all4[:7][:, missing].transpose(1, 0, 2)
solvable = np.abs(np.linalg.det(blocks)) > 0.5
tree = np.array([is_tree(m) for m in missing])
assert np.array_equal(solvable, tree)

# Neutrality of separately integrated charges, and grid convergence
Q = terminal_charges(bias)
neutrality = abs(Q.sum()) / Q[0]
assert neutrality < 1e-7
Q_fine = terminal_charges(bias, T_room, make_rule(220), make_rule(170))
assert np.max(np.abs(Q_fine - Q)) < 1e-7 * Q[0]

# Sum rules for the device
D = derivative_matrix(bias)
row_error = np.max(np.abs(D.sum(axis=1))) / C_total
column_error = np.max(np.abs(D.sum(axis=0))) / C_total
assert row_error < 1e-6 and column_error < 1e-6

# Rebuild the source row and column from the G, D, B block
sign = 2 * np.eye(4) - 1
C = sign * D
keep = [0, 1, 3]
rebuilt = C.copy()
rebuilt[2, :] = rebuilt[:, 2] = np.nan
for i in keep:
    others = [j for j in keep if j != i]
    rebuilt[i, 2] = C[i, i] - sum(C[i, j] for j in others)
    rebuilt[2, i] = C[i, i] - sum(C[j, i] for j in others)
block = C[np.ix_(keep, keep)]
rebuilt[2, 2] = 2 * np.trace(block) - block.sum()
rebuild_error = np.max(np.abs(rebuilt - C))
assert rebuild_error < 3e-6 * C_total

# Reciprocity without drain-source voltage, and its failure with current
D_zero = derivative_matrix(np.array([2.0, 0.0, 0.0, 0.0]))
asymmetry_zero = np.max(np.abs(D_zero - D_zero.T))
assert asymmetry_zero < 1e-6 * C_total
assert abs(C[1, 0] - C[0, 1]) > 0.01 * C_total

# No further fixed linear relation shared by many biases
pairs = [(0.2, 0.0), (1.0, 0.0), (2.5, 0.0), (1.5, 0.7), (0.0, 1.0)]
survey = [derivative_matrix(np.array([vg, vd, vs, 0.0])).ravel() / C_total
          for vg in (0.4, 0.8, 1.4, 2.0, 3.0) for vd, vs in pairs]
singular = np.linalg.svd(np.array(survey), compute_uv=False)
assert singular[8] > 1000 * singular[9]

# Sizes of neglected effects at the example bias
phi_t, phi_F, v_fb = silicon(T_room)
ends = np.array([bias[2] - bias[3], bias[1] - bias[3]])
gate_e, body_e, electron_e, psi_e = local_charges(bias[0]-bias[3], ends, T_room)
oxide_field = gate_e[0] / eps_ox
oxide_drop = oxide_field * t_ox
barrier, m_ox = 3.1, 0.4 * m0
assert oxide_drop < barrier
exponent = (4 * np.sqrt(2 * m_ox * q) / (3 * hbar * oxide_field)
            * (barrier ** 1.5 - (barrier - oxide_drop) ** 1.5))
mobility, v_sat = 0.035, 1e5
x, w, _ = channel_rule
v_nodes = ends.mean() + (ends[1] - ends[0]) / 2 * x
mean_electrons = w @ local_charges(bias[0]-bias[3], v_nodes, T_room)[2] / 2
drain_field = (ends[1]-ends[0]) * mean_electrons / (length * electron_e[1])
current = mobility * width / length * mean_electrons * (ends[1] - ends[0])
transit = -(Q[1] + Q[2]) / current
F_mean = (body_e[0] + electron_e[0] / 2) / eps_si
E_0 = -ai_zeros(1)[0][0] * (
    (hbar * q * F_mean) ** 2 / (2 * 0.92 * m0)) ** (1 / 3)
extra_depth = 2 * E_0 / (3 * q * F_mean) - phi_t / F_mean
quantum_part = extra_depth * eps_ox / eps_si / t_ox
N_gate = 1e26
gate_depletion = gate_e[0] / (q * N_gate)
gate_part = gate_depletion * eps_ox / eps_si / t_ox
n_surface = N_A * np.exp((psi_e[0] - 2 * phi_F - ends[0]) / phi_t)
N_c = 2.8e25


def fermi_three_halves(eta):
    return quad(lambda s: s ** 1.5 * expit(eta - s),
                0, 60 + abs(eta))[0] / gamma(2.5)


ratio = n_surface / N_c
eta = brentq(lambda e: fermi_three_halves(e) - ratio, -20, 40)
degeneracy_shift = phi_t * (eta - np.log(ratio))
overlap = C_area * width * 0.05e-6
junction = 1e-3 * width * 1e-6
D_hot = derivative_matrix(bias, T_hot)
hot_change = np.max(np.abs(D_hot - D))

fF = 1e15
print(f"Oxide thickness {t_ox*1e9:.1f} nm; body doping {N_A*1e-6:.1e} cm^-3")
print(f"Width {width*1e6:.1f} um; length {length*1e6:.1f} um")
print(f"Temperature {T_room:.0f} K; Fermi potential {phi_F:.4f} V")
print(f"Flat-band voltage {v_fb:.4f} V")
print("Bias VG, VD, VS, VB:", *[f"{v:.2f}" for v in bias], "V")
print(f"Total oxide capacitance {C_total*fF:.2f} fF")
print("Charges QG, QD, QS, QB:", *[f"{v*fF:.2f}" for v in Q], "fC")
print(f"Neutrality error / QG: {neutrality:.1e}")
print("Ranks (row sums, column sums, both):",
      rank(rows4), rank(columns4), rank(all4))
print(f"Free coefficients: {free_count}")
print(f"Sets of nine: {len(missing)}; sufficient sets: {solvable.sum()}")
print("Coefficients C_ij in fF; columns G, D, S, B")
for name, row in zip("GDSB", C * fF):
    print(f"  {name}: " + " ".join(f"{v:10.3f}" for v in row))
print("Source row rebuilt from nine (fF):",
      *[f"{v*fF:.3f}" for v in rebuilt[2]])
print("Source column rebuilt from nine (fF):",
      *[f"{v*fF:.3f}" for v in rebuilt[:, 2]])
print(f"Largest rebuilding error {rebuild_error*fF:.1e} fF")
print(f"Row-sum, column-sum error / oxide capacitance: "
      f"{row_error:.1e}, {column_error:.1e}")
print(f"C_DG - C_GD: {(C[1,0]-C[0,1])*fF:.3f} fF")
print(f"C_DB - C_BD: {(C[1,3]-C[3,1])*fF:.3f} fF")
print(f"C_BG - C_GB: {(C[3,0]-C[0,3])*fF:.3f} fF")
print(f"Largest asymmetry at VD = VS: {asymmetry_zero*fF:.1e} fF")
print(f"Survey biases: {len(survey)}; singular values 9 and 10: "
      f"{singular[8]:.2e}, {singular[9]:.2e}")
print("Neglected effects, from rough inputs and simple formulas:")
print(f"Oxide field at source {oxide_field*1e-8:.2f} MV/cm")
print(f"Oxide tunnelling factor 10^({-exponent/np.log(10):.1f})")
print(f"Mobility {mobility*1e4:.0f} cm2/Vs; "
      f"saturation velocity {v_sat*100:.1e} cm/s")
print(f"Quasi-Fermi potential gradient at drain {drain_field*1e-5:.2f} kV/cm")
print(f"Mobility * gradient / saturation velocity {mobility*drain_field/v_sat:.3f}")
print(f"Quantum channel displacement {extra_depth*1e9:.2f} nm; "
      f"{100*quantum_part:.1f} % of oxide thickness")
print(f"Gate doping {N_gate*1e-6:.1e} cm^-3; depletion "
      f"{gate_depletion*1e9:.2f} nm; {100*gate_part:.1f} % of oxide")
print(f"Surface electrons / band density {ratio:.2f}; "
      f"degeneracy shift {degeneracy_shift*1e3:.1f} mV")
print(f"Overlap per side (0.05 um) {overlap*fF:.2f} fF")
print(f"Drain junction (1 fF/um2, 1 um long) {junction*fF:.2f} fF")
print(f"Channel transit time {transit*1e9:.2f} ns; "
      f"1/(2 pi time) {1e-6/(2*np.pi*transit):.1f} MHz")
print(f"Largest coefficient change at {T_hot:.2f} K: {hot_change*fF:.2f} fF")
print("verified")
```

Running it gives:

```
Oxide thickness 7.0 nm; body doping 3.0e+17 cm^-3
Width 10.0 um; length 10.0 um
Temperature 300 K; Fermi potential 0.4451 V
Flat-band voltage -1.0051 V
Bias VG, VD, VS, VB: 2.00 1.00 0.00 0.00 V
Total oxide capacitance 493.30 fF
Charges QG, QD, QS, QB: 799.27 -174.78 -261.54 -362.95 fC
Neutrality error / QG: 7.3e-14
Ranks (row sums, column sums, both): 4 4 7
Free coefficients: 9
Sets of nine: 11440; sufficient sets: 4096
Coefficients C_ij in fF; columns G, D, S, B
  G:    393.132     56.547    316.598     19.987
  D:    166.340     54.651   -161.361     49.671
  S:    202.095    -16.892    250.443     65.241
  B:     24.697     14.996     95.206    134.899
Source row rebuilt from nine (fF): 202.095 -16.892 250.443 65.241
Source column rebuilt from nine (fF): 316.598 -161.361 250.443 95.206
Largest rebuilding error 6.7e-10 fF
Row-sum, column-sum error / oxide capacitance: 1.4e-12, 1.3e-12
C_DG - C_GD: 109.793 fF
C_DB - C_BD: 34.676 fF
C_BG - C_GB: 4.710 fF
Largest asymmetry at VD = VS: 1.6e-09 fF
Survey biases: 25; singular values 9 and 10: 5.85e-03, 6.67e-11
Neglected effects, from rough inputs and simple formulas:
Oxide field at source 2.81 MV/cm
Oxide tunnelling factor 10^(-28.4)
Mobility 350 cm2/Vs; saturation velocity 1.0e+07 cm/s
Quasi-Fermi potential gradient at drain 5.14 kV/cm
Mobility * gradient / saturation velocity 0.180
Quantum channel displacement 0.95 nm; 4.5 % of oxide thickness
Gate doping 1.0e+20 cm^-3; depletion 0.61 nm; 2.9 % of oxide
Surface electrons / band density 3.49; degeneracy shift 12.8 mV
Overlap per side (0.05 um) 2.47 fF
Drain junction (1 fF/um2, 1 um long) 10.00 fF
Channel transit time 3.52 ns; 1/(2 pi time) 45.2 MHz
Largest coefficient change at 358.15 K: 7.41 fF
verified
```
